**Hartree subband energies and the energy of an inversion layer**

The program examines the relation E = S − U_ee, where S is the sum of occupied one-electron energies, including in-plane motion, and U_ee is the electrostatic energy of the electrons with their interface counter-charge. It solves the Hartree equations for an InP layer with rough typical parameters and asserts that the energy built from wavefunction gradients and fields equals both S − U_ee and the Fermi level integrated during filling. At 0 K and 10¹² electrons per cm², S is 0.136 eV per electron and the energy is 0.107 eV, an overcount of 27% of the energy. Further assertions cover the derivative of the energy with two occupied subbands, the derivative of the free energy at 300 K, the planar interaction kernel and two scaling relations. The program also asserts that minimizing the double-counted energy makes this layer thinner and raises its true energy. For the trial function z·exp(−bz/2) it asserts the closed forms of b and the order of the energies; the output shows that the double-counted trial depth lies slightly nearer the Hartree depth, because two errors partly cancel. The last lines estimate effects outside the model, among which exchange and penetration into the insulator are each about 0.01 eV per electron.

## Check in Python

```python
"""
RESULT UNDER TEST
The sum S of occupied Hartree one-electron energies of an inversion layer
counts the electron-electron electrostatic energy U_ee twice. The energy is
    E = S - U_ee,    U_ee = (1/2) * integral of V_s(z) n(z) dz.
Symbols: z depth below a hard wall at z = 0; n(z) electron density;
V_s potential energy due to the electrons and their counter-charge at z = 0;
N_s, N_d electron and depletion charges per area; V(0) = 0.
Code units: eV and nm. In atomic units HBAR2_M0 and COULOMB both become 1.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence

HBAR2_M0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18           # eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # eV nm
PER_CM2 = 1e-14                                          # cm^-2 to nm^-2

# Rough typical values for an InP insulated-gate channel
mass, kappa, gap = 0.08, 12.4, 1.34
N_s, N_d = 1e12 * PER_CM2, 4e11 * PER_CM2
acceptors = 1e16 * 1e-21                                 # nm^-3
kappa_ins, barrier, mass_ins = 9.0, 3.0, 0.3
breakdown_field = 0.5                                    # MV/cm, rough
temperature = 300.0
kT_room = sc.k * temperature / sc.e

dos = mass / (np.pi * HBAR2_M0)                          # both spins, one valley
sheet_force = 4 * np.pi * COULOMB / kappa                # force per unit sheet density


def fill_subbands(levels, sheet, kT):
    """Fermi level, subband densities and in-plane kinetic energy per area."""
    def densities(mu):
        if kT == 0:
            return dos * np.maximum(mu - levels, 0)
        return dos * kT * np.logaddexp(0, (mu - levels) / kT)
    low = levels[0] - 40 * kT
    high = levels[0] + sheet / dos + 0.01
    mu = brentq(lambda x: densities(x).sum() - sheet, low, high,
                xtol=1e-15, rtol=1e-15)
    if kT == 0:
        in_plane = 0.5 * dos * np.sum(np.maximum(mu - levels, 0)**2)
    else:
        in_plane = -dos * kT**2 * np.sum(spence(1 + np.exp((mu - levels) / kT)))
    return mu, densities(mu), in_plane


def electron_potential(z, density, step):
    inside = np.cumsum(density)
    return sheet_force * step * (np.cumsum(z * density)
                                 + z * (inside[-1] - inside))


def hartree(sheet, depletion, kT=0.0, n_states=3, step=0.05, depth=70.0,
            repulsion=1.0):
    """Self-consistent layer; all energies returned per area unless a level.
    repulsion multiplies V_s in the wave equation only: 1 is the Hartree
    equation, 2 minimizes the energy with U_ee counted twice."""
    z = step * np.arange(1, round(depth / step))
    v_depl = sheet_force * depletion * z
    hop = HBAR2_M0 / (2 * mass * step**2)
    off_diagonal = np.full(len(z) - 1, -hop)
    b_start = 0.5
    start = sheet * b_start**3 / 2 * z**2 * np.exp(-b_start * z)
    v_el = electron_potential(z, start, step)
    for _ in range(600):
        levels, vectors = eigh_tridiagonal(2 * hop + v_depl + repulsion * v_el,
                                           off_diagonal, select='i',
                                           select_range=(0, n_states - 1))
        mu, occ, in_plane = fill_subbands(levels, sheet, kT)
        density = vectors**2 @ occ / step
        v_new = electron_potential(z, density, step)
        error = np.max(np.abs(v_new - v_el))
        if error < 1e-10:
            break
        v_el = v_el + 0.3 * (v_new - v_el)
    else:
        raise RuntimeError("Hartree iteration did not converge")
    # Kinetic energy from wavefunction gradients
    padded = np.pad(vectors, ((1, 1), (0, 0)))
    kinetic_z = hop * np.sum(occ * np.sum(np.diff(padded, axis=0)**2, axis=0))
    # Electrostatic energy from the field, relative to the depletion field alone
    force_el = sheet_force * step * np.cumsum(density[::-1])[::-1]
    force_d = sheet_force * depletion
    field_energy = step * np.sum((force_el + force_d)**2 - force_d**2) \
        / (2 * sheet_force)
    return SimpleNamespace(
        z=z, step=step, levels=levels, vectors=vectors, occ=occ, mu=mu,
        density=density, potential=v_depl + v_el, in_plane=in_plane,
        kinetic_z=kinetic_z, u_depl=step * np.sum(v_depl * density),
        u_ee=0.5 * step * np.sum(v_new * density),
        eigen_sum=np.sum(occ * levels) + in_plane,
        total=kinetic_z + in_plane + field_energy,
        mean_z=step * np.sum(z * density) / sheet)


# --- Planar average of repulsion plus counter-charge gives 4 pi min(z, z') ---
for za, zb in ((1.0, 2.5), (3.0, 0.7)):
    averaged = quad(lambda r: 2 * np.pi * r * (1 / np.hypot(r, za - zb)
                    - 1 / np.hypot(r, za + zb)), 0, np.inf, limit=200)[0]
    assert abs(averaged - 4 * np.pi * min(za, zb)) < 1e-5

# --- Main layer: direct energy against corrected eigenvalue sum ---
main = hartree(N_s, N_d)
assert main.mu < main.levels[1]
assert abs(main.total - (main.eigen_sum - main.u_ee)) < 1e-7 * main.total
coarse = hartree(N_s, N_d, step=0.1)
assert abs(coarse.total - main.total) / N_s < 2e-5

# --- Fill the layer electron by electron: integrate the Fermi level ---
nodes, weights = np.polynomial.legendre.leggauss(6)
filling = sum(0.5 * N_s * w * hartree(0.5 * N_s * (1 + x), N_d).mu
              for x, w in zip(nodes, weights))
assert abs(filling - main.total) < 1e-5 * main.total
assert abs(filling - main.eigen_sum) > 0.05 * main.total

# --- Two occupied subbands: derivative of energy equals the Fermi level ---
N_dense = 5e12 * PER_CM2
dense, up, down = (hartree(N_dense * f, N_d, n_states=6)
                   for f in (1, 1.002, 0.998))
assert dense.occ[1] > 0.01 * N_dense and dense.occ[-1] == 0
slope_total = (up.total - down.total) / (0.004 * N_dense)
slope_sum = (up.eigen_sum - down.eigen_sum) / (0.004 * N_dense)
assert abs(slope_total - dense.mu) < 1e-5
assert abs(slope_sum - dense.mu) > 1e-2

# --- Room temperature: derivative of the corrected free energy ---
warm, warm_up, warm_down = (hartree(N_s * f, N_d, kT_room, 15, 0.1, 90.0)
                            for f in (1, 1.002, 0.998))


def free_energy(layer):
    entropy_term = 2 * layer.in_plane + np.sum(layer.occ * (layer.levels - layer.mu))
    return layer.total - entropy_term


slope_free = (free_energy(warm_up) - free_energy(warm_down)) / (0.004 * N_s)
assert abs(slope_free - warm.mu) < 1e-5
assert warm.occ[-1] < 1e-4 * N_s

# --- Scaling relations ---
assert abs(2 * main.kinetic_z / (main.u_depl + main.u_ee) - 1) < 1e-3
neutral = hartree(N_s, 0.0, n_states=1)
ratio = (neutral.total - neutral.in_plane) / (neutral.eigen_sum - neutral.in_plane)
assert abs(ratio - 3 / 5) < 1e-3

# --- Minimizing the double-counted energy: too thin, true energy too high ---
doubled = hartree(N_s, N_d, repulsion=2.0)
assert doubled.mu < doubled.levels[1]
assert doubled.mean_z < main.mean_z
assert doubled.total > main.total

# --- Trial function z exp(-b z / 2): correct and double-counted minimization ---
x, y = sp.symbols('x y', positive=True)
trial = x * sp.exp(-x / 2) / sp.sqrt(2)
prob = sp.expand(trial**2)
c_kin = sp.integrate(sp.expand(sp.diff(trial, x)**2), (x, 0, sp.oo)) / 2
c_z = sp.integrate(x * prob, (x, 0, sp.oo))
inner = sp.integrate(x * prob, (x, 0, y))
c_min = 2 * sp.integrate(sp.expand(inner * prob.subs(x, y)), (y, 0, sp.oo))
assert (sp.simplify(c_kin - sp.Rational(1, 8)) == 0 and c_z == 3
        and sp.simplify(c_min - sp.Rational(33, 16)) == 0)
c_kin, c_z, c_min = float(c_kin), float(c_z), float(c_min)


def trial_energy(b, weight):
    return HBAR2_M0 / mass * c_kin * b**2 \
        + sheet_force * (N_d * c_z + weight * N_s * c_min) / b


# Weights of the repulsion: correct, double-counted, absent (bare depletion field)
b_values = []
for weight, fraction in ((0.5, 11 / 32), (1.0, 11 / 16), (0.0, 0.0)):
    b = minimize_scalar(trial_energy, bounds=(0.1, 2.0), args=(weight,),
                        method='bounded', options={'xatol': 1e-10}).x
    closed = 48 * np.pi * mass * COULOMB / (kappa * HBAR2_M0) * (N_d + fraction * N_s)
    assert abs(b**3 / closed - 1) < 1e-5
    b_values.append(b)
trial_depth = [c_z / b for b in b_values]
trial_total = [trial_energy(b, 0.5) + main.in_plane / N_s for b in b_values[:2]]
assert main.total / N_s < trial_total[0] < trial_total[1]
# The trial shape is too deep by itself, with and without electron repulsion
bare = hartree(1e-6 * N_s, N_d)
assert trial_depth[2] > bare.mean_z
assert trial_depth[0] > main.mean_z
depth_error = [d - main.mean_z for d in trial_depth[:2]]

# --- Neglected effects, first order, per electron ---
k_fermi = np.sqrt(2 * np.pi * N_s)
grid = np.linspace(0, 40, 401)
profile = np.interp(grid, np.r_[0, main.z], np.r_[0, main.density])
profile /= profile.sum()
distance = np.abs(grid[:, None] - grid[None, :])
t, w = np.polynomial.legendre.leggauss(32)
q = k_fermi * (1 + t)
u = q / (2 * k_fermi)
overlap = 2 * k_fermi**2 * (np.arccos(u) - u * np.sqrt(1 - u**2))
form = np.array([profile @ np.exp(-qi * distance) @ profile for qi in q])
prefactor = -COULOMB / (kappa * N_s * 4 * np.pi**2) * k_fermi
exchange_thin = prefactor * np.sum(w * overlap)
exchange = prefactor * np.sum(w * overlap * form)
assert abs(exchange_thin / (-4 * k_fermi * COULOMB / (3 * np.pi * kappa)) - 1) < 1e-3

h = 0.02                                                 # finite insulator barrier
index = np.arange(-149, 3000)
z_b = h * index
v_b = np.interp(z_b, np.r_[0, main.z], np.r_[0, main.potential])
v_b = np.where(index < 0, barrier, v_b)
v_b[index == 0] = barrier / 2
link_mass = np.where(np.arange(-150, 3000) < 0, mass_ins, mass)
link = HBAR2_M0 / (2 * link_mass * h**2)
E0_barrier = eigh_tridiagonal(link[:-1] + link[1:] + v_b, -link[1:-1], select='i',
                              select_range=(0, 0), eigvals_only=True)[0]
penetration = E0_barrier - main.levels[0]

p0 = main.vectors[:, 0]**2
image = (kappa - kappa_ins) / (kappa + kappa_ins) * COULOMB / (4 * kappa) \
    * np.sum(p0 / main.z)
fermi_kin = main.mu - main.levels[0]
kin_squared = np.sum(p0 * (main.levels[0] - main.potential)**2) \
    + 2 * (main.kinetic_z / N_s) * fermi_kin / 2 + fermi_kin**2 / 3
nonparabolic = -(1 - mass)**2 / gap * kin_squared
curvature = -sheet_force * acceptors / 2 * np.sum(p0 * main.z**2)
depl_width = N_d / acceptors
bending = sheet_force * N_d * depl_width / 2
surface_field = 10 * sheet_force * (N_s + N_d)           # MV/cm
r_s = mass * COULOMB / (kappa * HBAR2_M0 * np.sqrt(np.pi * N_s))


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


print("InP layer, rough typical inputs; energies per electron, V(0)=0")
show("effective mass", mass, "m0", 2)
show("relative permittivity InP / insulator", kappa, f"/ {kappa_ins:.1f}", 1)
show("band gap", gap, "eV", 2)
print(f"N_s: {N_s / PER_CM2:.2e} cm^-2;  N_d: {N_d / PER_CM2:.2e} cm^-2")
print(f"acceptor density: {acceptors * 1e21:.1e} cm^-3")
show("insulator barrier", barrier, f"eV, barrier mass {mass_ins:.1f} m0", 1)
print("-- Hartree layer at 0 K --")
show("lowest subband E0", main.levels[0], "eV")
show("second subband E1 (empty)", main.levels[1], "eV")
show("Fermi level", main.mu, "eV")
show("kinetic energy along z", main.kinetic_z / N_s, "eV")
show("in-plane kinetic energy", main.in_plane / N_s, "eV")
show("depletion energy", main.u_depl / N_s, "eV")
show("electron-electron energy U_ee", main.u_ee / N_s, "eV")
show("sum of one-electron energies", main.eigen_sum / N_s, "eV")
show("total energy, direct", main.total / N_s, "eV")
show("total energy, Fermi level integrated", filling / N_s, "eV")
show("overcount relative to total", 100 * main.u_ee / main.total, "%", 1)
show("mean depth", main.mean_z, f"nm = {10 * main.mean_z:.1f} angstrom", 2)
show("2 T_z / (U_d + U_ee)", 2 * main.kinetic_z / (main.u_depl + main.u_ee), "(no unit)")
show("(E-K)/(S-K), N_d=0, one subband", ratio, "(no unit)")
print("-- grid solution minimizing the double-counted energy --")
show("mean depth", doubled.mean_z, "nm", 2)
show("true total energy", doubled.total / N_s, "eV")
print("-- trial function: correct / double-counted minimization --")
show("b", b_values[0], f"/ {b_values[1]:.4f} nm^-1", 4)
show("mean depth", trial_depth[0], f"/ {trial_depth[1]:.2f} nm", 2)
show("depth minus Hartree depth", depth_error[0], f"/ {depth_error[1]:.2f} nm", 2)
show("true total energy", trial_total[0], f"/ {trial_total[1]:.5f} eV")
show("bare depletion field, depth trial / grid", trial_depth[2],
     f"/ {bare.mean_z:.2f} nm", 2)
print(f"-- two subbands, N_s = {N_dense / PER_CM2:.1e} cm^-2, 0 K --")
show("share in second subband", 100 * dense.occ[1] / N_dense, "%", 1)
show("Fermi level", dense.mu, "eV")
show("dE/dN_s", slope_total, "eV")
show("dS/dN_s", slope_sum, "eV")
print(f"-- main layer at {temperature:.0f} K, kT = {kT_room:.5f} eV --")
show("share in lowest subband", 100 * warm.occ[0] / N_s, "%", 1)
show("U_ee", warm.u_ee / N_s, "eV")
show("total internal energy", warm.total / N_s, "eV")
show("mean depth", warm.mean_z, "nm", 2)
show("Fermi level", warm.mu, f"eV; dF/dN_s: {slope_free:.5f} eV")
print("-- neglected effects at 0 K, first-order estimates --")
show("exchange, finite thickness", exchange, "eV")
show("exchange, zero thickness", exchange_thin, "eV")
show("barrier penetration, frozen potential", penetration, "eV")
show("self-image potential", image, "eV")
show("nonparabolicity", nonparabolic, "eV")
show("depletion curvature", curvature, "eV")
show("depletion width", depl_width, f"nm; band bending {bending:.2f} eV", 0)
show("density parameter r_s", r_s, "(no unit)", 2)
show("surface field", surface_field, f"MV/cm; rough breakdown {breakdown_field:.1f} MV/cm", 3)
show("insulator field", surface_field * kappa / kappa_ins, "MV/cm", 3)
print("ALL CHECKS PASSED")
```

Running it gives:

```
InP layer, rough typical inputs; energies per electron, V(0)=0
effective mass: 0.08 m0
relative permittivity InP / insulator: 12.4 / 9.0
band gap: 1.34 eV
N_s: 1.00e+12 cm^-2;  N_d: 4.00e+11 cm^-2
acceptor density: 1.0e+16 cm^-3
insulator barrier: 3.0 eV, barrier mass 0.3 m0
-- Hartree layer at 0 K --
lowest subband E0: 0.12100 eV
second subband E1 (empty): 0.17544 eV
Fermi level: 0.15092 eV
kinetic energy along z: 0.03057 eV
in-plane kinetic energy: 0.01496 eV
depletion energy: 0.03186 eV
electron-electron energy U_ee: 0.02928 eV
sum of one-electron energies: 0.13596 eV
total energy, direct: 0.10668 eV
total energy, Fermi level integrated: 0.10668 eV
overcount relative to total: 27.4 %
mean depth: 5.46 nm = 54.6 angstrom
2 T_z / (U_d + U_ee): 1.00002 (no unit)
(E-K)/(S-K), N_d=0, one subband: 0.60000 (no unit)
-- grid solution minimizing the double-counted energy --
mean depth: 4.82 nm
true total energy: 0.10835 eV
-- trial function: correct / double-counted minimization --
b: 0.5152 / 0.5847 nm^-1
mean depth: 5.82 / 5.13 nm
depth minus Hartree depth: 0.36 / -0.33 nm
true total energy: 0.10976 / 0.11135 eV
bare depletion field, depth trial / grid: 7.16 / 6.76 nm
-- two subbands, N_s = 5.0e+12 cm^-2, 0 K --
share in second subband: 15.0 %
Fermi level: 0.41993 eV
dE/dN_s: 0.41993 eV
dS/dN_s: 0.61206 eV
-- main layer at 300 K, kT = 0.02585 eV --
share in lowest subband: 83.4 %
U_ee: 0.03133 eV
total internal energy: 0.13502 eV
mean depth: 6.43 nm
Fermi level: 0.13509 eV; dF/dN_s: 0.13509 eV
-- neglected effects at 0 K, first-order estimates --
exchange, finite thickness: -0.00888 eV
exchange, zero thickness: -0.01235 eV
barrier penetration, frozen potential: -0.01046 eV
self-image potential: 0.00113 eV
nonparabolicity: -0.00196 eV
depletion curvature: -0.00027 eV
depletion width: 400 nm; band bending 1.17 eV
density parameter r_s: 0.69 (no unit)
surface field: 0.204 MV/cm; rough breakdown 0.5 MV/cm
insulator field: 0.281 MV/cm
ALL CHECKS PASSED
```
